# Stress-Free Oxidation of a Silicon Cylinder: Reaction, Radial Diffusion, Moving Boundaries

A silicon wire stands in a hot oxidizing gas. Oxidant dissolves in the oxide shell, diffuses inward and reacts at the surface of the silicon core. The oxide takes up more room than the silicon it replaces, so the core shrinks while the outer surface moves outward. Is the wire oxidized faster than a flat wafer, and by how much? The answer needs two rates, since the recession of the silicon and the thickening of the oxide respond differently to curvature.

## 1. The flat layer

Take a flat oxide of thickness $x$. Let $C$ be the number of dissolved oxidant molecules per unit volume, $C_s$ its value at the gas side and $C_i$ its value at the silicon. Three processes act in series:

- transfer from the gas, with flux $h(C^*-C_s)$, where $C^*$ is the concentration in equilibrium with the gas;
- diffusion, with flux $D(C_s-C_i)/x$;
- a first-order reaction, with flux $kC_i$.

If the profile is steady, all three equal one flux $F$. Solving each for its concentration difference and adding gives

$$C^*=(C^*-C_s)+(C_s-C_i)+C_i=F\left(\frac1h+\frac xD+\frac1k\right).$$

Let $N$ be the number of oxidant molecules bound in unit volume of oxide. Then $dx/dt=F/N$, or

$$\left(\frac1k+\frac1h+\frac xD\right)dx=\frac{C^*}{N}\,dt .$$

Multiplying by $2D$ and integrating from $x_0$ at $t=0$ gives the Deal-Grove law

$$x^2+Ax=x_0^2+Ax_0+Bt,\qquad A=2D\left(\frac1k+\frac1h\right),\quad B=\frac{2DC^*}{N}.$$

For $x\ll A$ growth is linear in time; for $x\gg A$ it is parabolic. The cylinder must return to this law when its radius is large.

## 2. Diffusion through a cylindrical shell

Now let the core have radius $a$ and the oxide outer radius $b$, with $x=b-a$. The wire is long and axially symmetric, so end effects are absent. Count the flux $J$ as positive inward. Since $C$ increases outward, $J=D\,dC/dr$.

In a steady state the same number of molecules crosses every coaxial surface per unit time. The area per unit length is $2\pi r$, hence $rJ=Q$ is constant:

$$rD\frac{dC}{dr}=Q\quad\Rightarrow\quad C(b)-C(a)=\frac QD\ln\frac ba .$$

The flux is $Q/a$ at the core and $Q/b$ at the outer surface. The boundary conditions are therefore

$$\frac Qa=kC(a),\qquad \frac Qb=h[C^*-C(b)].$$

Adding the three concentration differences as before,

$$C^*=Q\left(\frac1{ka}+\frac1D\ln\frac ba+\frac1{hb}\right).$$

Insert $Q=akC(a)$:

$$C(a)=\frac{C^*}{S},\qquad S=1+\frac kh\frac ab+\frac{ka}{D}\ln\frac ba. \tag{1}$$

The outer condition then gives

$$C(b)=C^*-\frac{akC(a)}{hb}=C^*\left(1-\frac{(k/h)(a/b)}{S}\right).$$

The terms of $S$ are the resistances of reaction, surface transfer and diffusion, in units of the reaction resistance and referred to the core's area. The factor $a/b$ appears because the outer surface collects over a larger area than the core offers.

**Limit.** For $x\ll a$, $a/b\to1$ and $a\ln(1+x/a)\to x$. Thus $S\to S_{\rm flat}=1+k/h+kx/D$, and $kC(a)$ becomes the flat flux. Both boundary concentrations were also tested against a finite-volume solution of the diffusion equation that does not use the logarithmic profile.

## 3. From flux to motion

Let one volume of silicon become $\gamma>1$ volumes of oxide, and write $s=-da/dt$ for the recession speed. In time $dt$, unit length of core loses the volume $2\pi a s\,dt$. The oxide formed from it has volume $2\pi a\gamma s\,dt$ and binds $2\pi a\gamma Ns\,dt$ molecules. The reaction supplies $2\pi a\,kC(a)\,dt$. Equating the last two,

$$\boxed{-\frac{da}{dt}=s=\frac{kC^*}{\gamma N}\,\frac1S} \tag{2}$$

This is not yet a closed equation, because $S$ contains $b$.

A silicon layer of thickness $s\,dt$ is replaced by an oxide layer of thickness $\gamma s\,dt$. The core surface recedes by $s\,dt$, so the older oxide is pushed outward by the remaining $(\gamma-1)s\,dt$. Its velocity at the core is $(\gamma-1)s$. If the oxide flows at fixed density, $rv$ is independent of $r$, and

$$v(r)=(\gamma-1)\frac ar\,s. \tag{3}$$

The outer surface moves with the oxide, so $db/dt=v(b)$. With $s=-da/dt$ this reads $b\,db=-(\gamma-1)a\,da$. Integration from the initial radii $a_0,b_0$ gives

$$b^2=b_0^2+(\gamma-1)(a_0^2-a^2). \tag{4}$$

The thickness rate is

$$\frac{dx}{dt}=\frac{db}{dt}-\frac{da}{dt}=s\left[1+(\gamma-1)\frac ab\right]. \tag{5}$$

**Limit.** For $a/b\to1$ the bracket is $\gamma$ and $dx/dt=\gamma s=F/N$, as for the flat layer. On a thin wire the bracket is smaller: the displaced oxide is spread over a longer circumference.

"Stress-free" has a definite meaning here. Equation (3) stretches each ring of oxide as it moves outward, and a real oxide resists this. The model lets the oxide flow and assumes that the resulting stress changes none of $D$, $k$, $C^*$ or the density. Where stress does change them, (1) and (2) with constant coefficients no longer apply.

## 4. When is a steady profile allowed?

The boundaries move and the oxide flows, yet the profile was taken as steady. The full balance of dissolved oxidant is

$$\frac{\partial C}{\partial t}+\frac1r\frac{\partial(rvC)}{\partial r}=\frac1r\frac{\partial}{\partial r}\left(rD\frac{\partial C}{\partial r}\right).$$

No oxide crosses the outer surface, so the condition there is unchanged. At the core the interface moves with velocity $-s$ and the oxide with $+(\gamma-1)s$. Relative to the interface, oxide leaves at speed $\gamma s$ and carries dissolved oxidant with it. Diffusion must supply this as well as the reaction:

$$D\frac{\partial C}{\partial r}\bigg|_a=kC(a)+\gamma sC(a)=kC(a)\left[1+\frac{C(a)}N\right],$$

where $\gamma s=kC(a)/N$ was used. The correction is of relative order $C^*/N$.

Storage has a similar size. The shell holds at most about $\pi(b^2-a^2)C^*$ dissolved molecules per unit length, while $\pi\gamma(a_0^2-a^2)N$ have been bound since the start. Equation (4) gives $b^2-a^2=b_0^2-a_0^2+\gamma(a_0^2-a^2)$, so the ratio is

$$\frac{C^*}N\left[1+\frac{b_0^2-a_0^2}{\gamma(a_0^2-a^2)}\right].$$

It is small for $C^*/N\ll1$, except at the very beginning, when an initial oxide must first be filled with oxidant.

This was tested by solving the full moving-boundary problem, starting without dissolved oxidant, for the wire of Section 6. At the time when the quasi-steady core radius is 25 nm, the full solution lags behind by 0.109, 0.055 and 0.027 nm for $C^*/N=0.02$, $0.01$ and $0.005$. The lag halves with $C^*/N$. Scaled linearly to $C^*/N=10^{-6}$, it is about $5\times10^{-6}$ nm, which is negligible.

## 5. The time law

Equation (2) gives $dt=-(\gamma N/kC^*)\,S\,da$. Since (4) makes $b$ a function of $a$, three integrals from $a$ to $a_0$ are needed; primes mark integration variables.

The reaction term gives $a_0-a$. For the surface term use $a'\,da'=-b'\,db'/(\gamma-1)$:

$$\int_a^{a_0}\frac{a'}{b'}\,da'=-\frac1{\gamma-1}\int_b^{b_0}db'=\frac{b-b_0}{\gamma-1}.$$

For diffusion, split the logarithm with $a_0$ as a reference length:

$$L=\int_a^{a_0}a'\ln\frac{b'}{a'}\,da'
=\frac1{\gamma-1}\int_{b_0}^{b}b'\ln\frac{b'}{a_0}\,db'-\int_a^{a_0}a'\ln\frac{a'}{a_0}\,da'.$$

An antiderivative of $u\ln(u/a_0)$ is $\tfrac12u^2\ln(u/a_0)-\tfrac14u^2$. The terms without logarithms add up to

$$-\frac{b^2-b_0^2}{4(\gamma-1)}+\frac{a_0^2-a^2}4=0$$

by (4). What remains is

$$L=\frac{b^2\ln(b/a_0)-b_0^2\ln(b_0/a_0)}{2(\gamma-1)}+\frac{a^2}2\ln\frac a{a_0},$$

and the time at which the core has radius $a$ is

$$\boxed{t=\frac{\gamma N}{kC^*}\left[a_0-a+\frac kh\,\frac{b-b_0}{\gamma-1}+\frac kD\,L\right]} \tag{6}$$

**Flat limit.** For large $a_0$ at fixed thickness, $S\to S_{\rm flat}$ and $dx=-\gamma\,da$, so $dt=(N/kC^*)S_{\rm flat}\,dx$, the flat law again. As a test, let the oxide grow from 2 to 30 nm with the parameters of Section 6. The time from (6) differs from the flat-law time by a fraction $6.0\times10^{-4}$ for $a_0=10\,000$ nm and $3.0\times10^{-4}$ for $20\,000$ nm. The difference falls as the inverse radius.

**Vanishing core.** As $a\to0$, $a^2\ln a\to0$ and $b^2\to b_0^2+(\gamma-1)a_0^2$, so (6) stays finite. For an initially bare wire, $b_0=a_0$, the final radius is $\sqrt\gamma\,a_0$. The surface term contains $(\sqrt\gamma-1)/(\gamma-1)=1/(\sqrt\gamma+1)$, and $\ln\sqrt\gamma=\tfrac12\ln\gamma$ enters $L$. Hence

$$t_f=\frac{\gamma N}{kC^*}\left[a_0+\frac kh\frac{a_0}{\sqrt\gamma+1}+\frac kD\frac{\gamma a_0^2\ln\gamma}{4(\gamma-1)}\right].$$

In this model the core is consumed completely in a finite time. A core that stops shrinking at finite radius therefore requires something the model omits, such as an effect of stress on the coefficients. The last stretch is an idealization too, since a core a few atoms wide is not a continuum with a constant $k$.

## 6. A wire in numbers

Take round model parameters, not fitted to an experiment: $a_0=50$ nm, $b_0=52$ nm, $D=10^6$ nm²/s, $k=2\times10^4$ nm/s, $h=2\times10^5$ nm/s, $C^*/N=10^{-6}$ and $\gamma=2.25$. The flat-layer constants are $A=110$ nm and $B=2$ nm²/s.

Consider the moment when the core radius has halved to 25 nm. Equation (4) gives

$$b^2=52^2+1.25\,(50^2-25^2)=5047.75\ \text{nm}^2,\qquad b=71.05\ \text{nm},\quad x=46.05\ \text{nm}.$$

With $k/h=0.1$ and $ka/D=0.5$,

$$S=1+0.1\times\frac{25}{71.05}+0.5\,\ln\frac{71.05}{25}=1+0.035+0.522=1.557 .$$

The interface concentration is $C^*/1.557=0.642\,C^*$. Reaction is the largest resistance, diffusion is about half as large, and surface transfer is minor. The prefactor in (2) is $0.02/2.25=0.00889$ nm/s, so

$$-\frac{da}{dt}=\frac{0.00889}{1.557}=0.00571\ \text{nm/s},\qquad
\frac{dx}{dt}=0.00571\,(1+1.25\times0.352)=0.00822\ \text{nm/s}.$$

For the time, $\gamma N/kC^*=112.5$ s/nm. The three terms in (6) are 25 nm, $0.1\times19.05/1.25=1.52$ nm and $0.02\times450.3=9.01$ nm, where $L=450.3$ nm². Their sum is 35.53 nm, so $t=3997$ s. Quadrature with numerically solved fluxes gives the same 3997 s.

The recession speed is not monotonic. It is 0.00783 nm/s at the start, 0.00571 nm/s at $a=25$ nm, and 0.00889 nm/s as the core vanishes. The diffusion term $(ka/D)\ln(b/a)$ explains this. It is small at first because the oxide is thin, and it returns to zero as $a\to0$ because $a\ln a\to0$. The shell is then thick, but the reacting area is so small that diffusion easily supplies it. Complete consumption takes 7969 s, or 2.21 h.

## 7. Is the wire faster than the wafer?

Compare wire and flat layer at equal thickness. Since $\ln(1+x/a)<x/a$ and $a/b<1$ for $x>0$, $S<S_{\rm flat}$. The flux into the silicon, and with it the recession speed, is larger for the wire.

For the thickness, (2) and (5) divided by the flat rate $kC^*/(NS_{\rm flat})$ give

$$R=\frac{S_{\rm flat}}S\;\frac{1+(\gamma-1)a/b}{\gamma}. \tag{7}$$

The first factor exceeds one and the second is less than one. To see which wins for weak curvature, put $e=x/a\ll1$ at fixed $x$. Then $a/b\simeq1-e$ and $a\ln(b/a)\simeq x(1-e/2)$, so

$$S\simeq S_{\rm flat}-e\left(\frac kh+\frac{kx}{2D}\right).$$

The second factor in (7) is $1-e(\gamma-1)/\gamma$. Multiplying, keeping first order in $e$, and scaling numerator and denominator of the flux correction by $D/k$,

$$R\simeq1+\frac xa\left[\frac{D/h+x/2}{D/k+D/h+x}-\frac{\gamma-1}\gamma\right].$$

Three limits show what decides the sign:

- **Reaction control.** $S$ and $S_{\rm flat}$ both tend to 1, so (7) gives $R<1$. Curvature does not help the supply, and the new oxide is spread more thinly.
- **Surface-transfer control.** $S_{\rm flat}/S\to b/a$, and (7) becomes $R=(b/a+\gamma-1)/\gamma=1+e/\gamma$. The larger collecting area wins.
- **Diffusion control.** The bracket becomes $1/\gamma-1/2$, which is negative for $\gamma>2$. For $\gamma=2.25$ a weakly curved wire therefore thickens slightly more slowly than a wafer.

Under diffusion control (7) can be written for any $e$. Using $S_{\rm flat}/S=e/\ln(1+e)$ and $a/b=1/(1+e)$,

$$R=\frac{e(\gamma+e)}{\gamma(1+e)\ln(1+e)} .$$

For $\gamma=2.25$ this returns to one at $e=0.397$. The test finds $R<1$ at half this value and $R>1$ at twice it.

In the example, at $x=46.05$ nm, the flat layer grows at 0.00990 nm/s and the wire at 0.00822 nm/s, so $R=0.83$. The two rates become equal when the core has shrunk to 2.95 nm and the oxide is 73.3 nm thick. This crossing comes so late because the reaction still provides much of the resistance.

A comparison at equal time answers the opening question within the stress-free model. It does not predict that a real silicon wire of this size oxidizes faster than a wafer: stress in the oxide can lower $k$ and $D$, and so reverse the result. After 3997 s a flat layer that also began with 2 nm of oxide has reached 51.03 nm. It has consumed a silicon depth of $(51.03-2)/2.25=21.79$ nm, against 25 nm for the wire. The wire has lost about 15% more silicon depth than the wafer, yet its oxide is about 10% thinner. If the oxide keeps a fixed density and the wire its length, an oxide thickness measured on a wire must therefore be converted to silicon loss through (4), not through the flat relation $x-x_0=\gamma(a_0-a)$.

The full trajectory and the numerical comparisons are in the output below.

## Table of computed values

```
initial core radius a0 = 50.0 nm
initial outer radius b0 = 52.0 nm
diffusivity D = 1.000e+06 nm^2/s
reaction coefficient k = 2.000e+04 nm/s
surface coefficient h = 2.000e+05 nm/s
concentration ratio C*/N = 1.0e-06 (dimensionless)
volume ratio gamma = 2.25 (dimensionless)
planar constant A = 110.000 nm
planar constant B = 2.000 nm^2/s
trajectory: a/nm, b/nm, x/nm, t/s, -da/dt in nm/s, dx/dt in nm/s
   50.0  52.0000   2.0000      0.00 0.007829 0.017239
   40.0  61.8789  21.8789   1451.36 0.006288 0.011368
   30.0  68.5857  38.5857   3124.69 0.005772 0.008929
   25.0  71.0475  46.0475   3997.18 0.005707 0.008218
   20.0  73.0000  53.0000   4871.24 0.005752 0.007722
   10.0  75.5248  65.5248   6552.51 0.006270 0.007308
    0.0  76.3479  76.3479   7969.24 0.008889 0.008889
at a = 25.0 nm:
  reaction term of S = 1.00000 (dimensionless)
  surface term of S = 0.03519 (dimensionless)
  diffusion term of S = 0.52224 (dimensionless)
  S = 1.55742 (dimensionless)
  C(a)/C* = 0.64209 (dimensionless)
  C(b)/C* = 0.97741 (dimensionless)
  time from solved fluxes = 3997.18 s
  planar dx/dt at equal x = 0.009896 nm/s
  flat oxide thickness at equal time = 51.0347 nm
  silicon depth consumed, wire = 25.0000 nm
  silicon depth consumed, flat = 21.7932 nm
thickness rates equal at a = 2.9515 nm
thickness rates equal at x = 73.3250 nm
diffusion-limited crossover x/a = 0.39735 (dimensionless)
complete consumption time = 7969.24 s = 2.2137 h
bare-wire consumption time = 7902.67 s
moving-boundary test: C*/N, core radius minus quasi-steady value/nm
  0.020 0.10876
  0.010 0.05462
  0.005 0.02737
shift scaled linearly to the example's C*/N = 5.47e-06 nm
planar-limit relative time error, a0 = 10000 nm: 6.008e-04
planar-limit relative time error, a0 = 20000 nm: 3.005e-04
```
